**Effective temperature in high-field hopping**

The program evaluates $T_{\rm eff}=[T^2+(0.67\,eFa/k)^2]^{1/2}$, where $T$ is the lattice temperature, $F$ the field and $a$ the decay length of the wave amplitude. For 300 K, 50 V/µm and 1 nm it gives 491 K. It asserts the logarithmic sensitivity by finite differences and the crossover field by root finding. For an exponential tail of width 50 meV, it also asserts that the analytic root of an averaged rate balance agrees in four cases with the slope of the occupation from a numerical jump matrix, fitted in the middle of the energy range, away from the edges of the tail. This balance gives 428 K for the main example, so it supports the mechanism but does not derive the coefficient 0.67. Further assertions cover the formulas for Poole-Frenkel lowering, triangular-barrier tunnelling and Joule heating. The output shows a barrier lowering of 139 meV along the force, which is nearly half the 0.30 eV trap depth, and a lattice heating of about 8 K.

## Check in Python

```python
"""Effective temperature of hopping electrons in a strong electric field.

Result under test: T_eff = sqrt(T^2 + (0.67 e F a / k)^2), about 491 K for
F = 50 V/um, a = 1 nm, T = 300 K. The tunnelling rate is exp(-2 r / a).
The exponent 2 and coefficient 0.67 are empirical inputs.
A separate averaged rate balance tests the mechanism, not the value 0.67.
In it the density of states is exp(E/E0), the occupation is exp(-s E), and
1/s is k times the balance temperature. Energies are in eV, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

e = const.e
k_ev = const.k / e
coefficient = 0.67
field = 50.0                 # V/um
length = 1.0                 # nm
lattice_T = 300.0            # K
tail_width = 0.050           # eV


def drop_energy(field_v_um, a_nm):
    """Energy e F a in eV."""
    return field_v_um * 1e6 * a_nm * 1e-9


def interpolation(T, field_v_um, a_nm):
    return np.hypot(T, coefficient * drop_energy(field_v_um, a_nm) / k_ev)


def balance_temperature(T, field_v_um):
    """Zero-flow root of the stationary balance in an exponential tail."""
    beta, q = 1 / (k_ev * T), 1 / tail_width
    step = drop_energy(field_v_um, length)
    upper = min(beta, 2 / step) if step > 0 else beta
    assert q < upper

    def balance(p):
        return p * (beta - p) * (4 - (p * step)**2)**2

    peak = minimize_scalar(lambda p: -balance(p), bounds=(0, upper),
                           method="bounded", options={"xatol": 1e-10}).x
    bracket = (0.0, peak) if q > peak else (peak, upper)
    p = brentq(lambda z: balance(z) - balance(q), *bracket)
    return 1 / (k_ev * (p + q))


def transverse_weight(x):
    """Tunnelling factor integrated over the plane at distance x."""
    return np.pi * length * (abs(x) + length / 2) * np.exp(-2*abs(x)/length)


def stationary_temperature(T, field_v_um):
    """Mid-range slope of the occupation from the stationary jump matrix."""
    count, spacing = 401, 0.0025
    energy = spacing * np.arange(count)
    x = np.linspace(-40.0, 40.0, 6401)
    weight = transverse_weight(x) * (x[1] - x[0])
    gain = drop_energy(field_v_um, 1.0) * x
    rises = spacing * np.arange(-(count - 1), count)
    kernel = np.array([
        np.dot(weight, np.exp(-np.maximum(w - gain, 0) / (k_ev * T)))
        for w in rises])
    index = np.arange(count)
    difference = index[None, :] - index[:, None] + count - 1
    density = np.exp(energy / tail_width)
    rates = kernel[difference] * density[None, :]
    exit_rate = rates.sum(axis=1)
    matrix = np.eye(count) - (rates / exit_rate[:, None]).T
    matrix[-1, :] = 1.0
    right = np.zeros(count)
    right[-1] = 1.0
    visits = np.linalg.solve(matrix, right)
    occupation = visits / exit_rate / density
    middle = (energy > 0.4) & (energy < 0.6)
    assert np.all(occupation[middle] > 0)
    slope = np.polyfit(energy[middle], np.log(occupation[middle]), 1)[0]
    return -1 / (k_ev * slope)


# Main result, sensitivity and crossover field
eFa = drop_energy(field, length)
field_T = coefficient * eFa / k_ev
T_eff = interpolation(lattice_T, field, length)
assert abs(T_eff - 491) < 0.5
sensitivity = (field_T / T_eff)**2
d = 1e-4
numeric_sensitivity = (
    np.log(interpolation(lattice_T, field * np.exp(d), length))
    - np.log(interpolation(lattice_T, field * np.exp(-d), length))) / (2*d)
assert abs(numeric_sensitivity - sensitivity) < 1e-6
cross_field = k_ev * lattice_T / (coefficient * length * 1e-9) / 1e6
cross_numeric = brentq(
    lambda F: interpolation(lattice_T, F, length) - np.sqrt(2)*lattice_T,
    1, 200)
assert abs(cross_numeric / cross_field - 1) < 1e-9

# Transverse integral from its definition
for x_test in (0.0, 0.7, 2.0):
    direct = quad(lambda rho: 2*np.pi*rho
                  * np.exp(-2*np.hypot(x_test, rho)/length), 0, 40,
                  epsabs=1e-11, limit=200)[0]
    assert abs(direct / transverse_weight(x_test) - 1) < 1e-7

# Stationary jump matrix against the analytic root.
# Tolerance covers the finite energy and distance grids.
cases = [(300.0, 0.0), (300.0, 25.0), (300.0, 50.0), (30.0, 50.0)]
results = []
for T, F in cases:
    root_T = balance_temperature(T, F)
    matrix_T = stationary_temperature(T, F)
    assert abs(matrix_T / root_T - 1) < 3e-3, (T, F, matrix_T, root_T)
    results.append((T, F, root_T, matrix_T))
assert abs(results[0][2] - lattice_T) < 1e-5
balance_T = results[2][2]
assert lattice_T < balance_T < T_eff
constant_flow_T = tail_width / (2 * k_ev)
assert abs(results[2][3] / constant_flow_T - 1) > 0.1
implied = [np.sqrt(r[2]**2 - r[0]**2) * k_ev
           / drop_energy(r[1], length) for r in results[1:]]
assert max(implied) < coefficient

# Effects outside the interpolation, with rough typical parameters.
# The tunnelling estimate uses the free-electron mass. At this trap depth
# that mass gives an amplitude decay length of 0.36 nm, not 1 nm.
trap_depth = 0.30            # eV
permittivity = 15.0
thickness = 50e-9            # m
heat_conductivity = 0.2      # W/(m K)
current_density = 1e8        # A/m^2
F_si = field * 1e6

lowering = np.sqrt(e*F_si / (np.pi*const.epsilon_0*permittivity))
coulomb = e / (4*np.pi*const.epsilon_0*permittivity)
top = minimize_scalar(lambda r: coulomb/(r*1e-9) + F_si*r*1e-9,
                      bounds=(0.05, 50), method="bounded")
assert abs(top.fun / lowering - 1) < 1e-6

tunnel_exponent = (4*np.sqrt(2*const.m_e)*(trap_depth*e)**1.5
                   / (3*const.hbar*e*F_si))
barrier_width = trap_depth / F_si
scaled_integral = quad(lambda u: np.sqrt(max(0.0, 1-u)), 0, 1)[0]
tunnel_numeric = (2*np.sqrt(2*const.m_e*trap_depth*e)/const.hbar
                  * barrier_width*scaled_integral)
assert abs(tunnel_numeric / tunnel_exponent - 1) < 1e-6

power = current_density * F_si
heating = power * thickness**2 / (8*heat_conductivity)
nodes = 99
dz = thickness / (nodes + 1)
laplacian = (2*np.eye(nodes) - np.eye(nodes, k=1) - np.eye(nodes, k=-1))
profile = np.linalg.solve(laplacian,
                          np.full(nodes, power*dz**2/heat_conductivity))
assert abs(profile.max() / heating - 1) < 1e-8
heated_T_eff = interpolation(lattice_T + heating, field, length)
thermal_gain = np.exp(trap_depth/k_ev*(1/lattice_T - 1/T_eff))

print(f"Electric field: {field:.1f} V/um")
print(f"Electric field, converted: {F_si/1e8:.2f} MV/cm")
print(f"Localization length a: {length:.2f} nm")
print(f"Lattice temperature: {lattice_T:.1f} K")
print(f"Interpolation coefficient: {coefficient:.2f}")
print(f"Field energy eFa: {eFa:.4f} eV")
print(f"eFa/k: {eFa/k_ev:.2f} K")
print(f"Field term 0.67 eFa/k: {field_T:.2f} K")
print(f"Effective temperature: {T_eff:.2f} K")
print(f"k T_eff: {1000*k_ev*T_eff:.2f} meV")
print(f"Field where both terms are equal: {cross_field:.2f} V/um")
print(f"Logarithmic sensitivity to F or a: {sensitivity:.3f}")
print(f"T_eff for a = 0.8 nm: {interpolation(300, field, 0.8):.1f} K")
print(f"T_eff for a = 1.2 nm: {interpolation(300, field, 1.2):.1f} K")
print(f"T_eff if 1 nm is density decay length (a = 2 nm): "
      f"{interpolation(300, field, 2.0):.1f} K")
print(f"Tail width E0: {1000*tail_width:.1f} meV")
for T, F, root_T, matrix_T in results:
    print(f"Balance, T={T:.0f} K, F={F:.0f} V/um: "
          f"root {root_T:.2f} K, matrix {matrix_T:.2f} K")
for row, value in zip(results[1:], implied):
    print(f"Implied coefficient, T={row[0]:.0f} K, F={row[1]:.0f} V/um: "
          f"{value:.3f}")
print(f"Rejected constant-flow temperature: {constant_flow_T:.2f} K")
print(f"Interpolation minus balance at 50 V/um: {T_eff-balance_T:.1f} K")
print(f"Trap depth: {trap_depth:.2f} eV")
print(f"Activated factor gain, 300 K to T_eff: {thermal_gain:.1f}")
print(f"Activated factor at T_eff: {np.exp(-trap_depth/(k_ev*T_eff)):.2e}")
print(f"Relative permittivity: {permittivity:.1f}")
print(f"Poole-Frenkel lowering: {1000*lowering:.1f} meV")
print(f"Poole-Frenkel gain at 300 K, along the force: {np.exp(lowering/(k_ev*300)):.1f}")
print(f"Triangular barrier width: {barrier_width*1e9:.2f} nm")
print(f"Tunnelling exponent, free-electron mass: {tunnel_exponent:.2f}")
print(f"Tunnelling factor, free-electron mass: {np.exp(-tunnel_exponent):.2e}")
print(f"Film thickness: {thickness*1e9:.1f} nm")
print(f"Thermal conductivity: {heat_conductivity:.2f} W/(m K)")
print(f"Current density: {current_density/1e4:.1e} A/cm2")
print(f"Joule heating at film centre: {heating:.2f} K")
print(f"T_eff with this heating: {heated_T_eff:.2f} K")
print("PASS")
```

Printed output:

```
Electric field: 50.0 V/um
Electric field, converted: 0.50 MV/cm
Localization length a: 1.00 nm
Lattice temperature: 300.0 K
Interpolation coefficient: 0.67
Field energy eFa: 0.0500 eV
eFa/k: 580.23 K
Field term 0.67 eFa/k: 388.75 K
Effective temperature: 491.05 K
k T_eff: 42.32 meV
Field where both terms are equal: 38.59 V/um
Logarithmic sensitivity to F or a: 0.627
T_eff for a = 0.8 nm: 432.1 K
T_eff for a = 1.2 nm: 554.6 K
T_eff if 1 nm is density decay length (a = 2 nm): 833.4 K
Tail width E0: 50.0 meV
Balance, T=300 K, F=0 V/um: root 300.00 K, matrix 300.00 K
Balance, T=300 K, F=25 V/um: root 335.68 K, matrix 335.69 K
Balance, T=300 K, F=50 V/um: root 428.34 K, matrix 428.58 K
Balance, T=30 K, F=50 V/um: root 330.67 K, matrix 330.70 K
Implied coefficient, T=300 K, F=25 V/um: 0.519
Implied coefficient, T=300 K, F=50 V/um: 0.527
Implied coefficient, T=30 K, F=50 V/um: 0.568
Rejected constant-flow temperature: 290.11 K
Interpolation minus balance at 50 V/um: 62.7 K
Trap depth: 0.30 eV
Activated factor gain, 300 K to T_eff: 91.4
Activated factor at T_eff: 8.34e-04
Relative permittivity: 15.0
Poole-Frenkel lowering: 138.6 meV
Poole-Frenkel gain at 300 K, along the force: 212.7
Triangular barrier width: 6.00 nm
Tunnelling exponent, free-electron mass: 22.45
Tunnelling factor, free-electron mass: 1.78e-10
Film thickness: 50.0 nm
Thermal conductivity: 0.20 W/(m K)
Current density: 1.0e+04 A/cm2
Joule heating at film centre: 7.81 K
T_eff with this heating: 495.86 K
PASS
```
